# An Earnshaw theorem for Casimir forces

**Premises and notation.** Rigid bodies that do not touch are immersed in a homogeneous medium, and everything is in equilibrium at a temperature $T>0$. All materials are linear, local and isotropic. Their relative permittivity $\varepsilon$ and permeability $\mu$ are real and positive at imaginary frequency $\omega=i\xi$, $\xi>0$. Inside a body they may vary with position; in the medium they equal $\varepsilon_b$ and $\mu_b$. With $\kappa=\xi/c$, define the Maxwell operator

$$H=\nabla\times\mu^{-1}\nabla\times{}+\kappa^2\varepsilon .$$

Let $H_0$ be this operator for the medium alone, and $G=H_0^{-1}$. The starting point is the fluctuation formula for the free energy,

$$F=k_BT\sum_{n\ge0}{}'\,\ln\det\left(GH\right)\Big|_{\xi=\xi_n},\qquad \xi_n=\frac{2\pi nk_BT}{\hbar}. \tag{1}$$

The prime gives weight $1/2$ to the term $n=0$, which is taken as the limit $\xi\to0^+$. Operators act on real vector fields that vanish at infinity, and $O\ge0$ means $\langle\mathbf E,O\mathbf E\rangle\ge0$ for every such field. Determinants and traces are handled as those of matrices. We assume that the position-dependent part of (1) converges, may be differentiated term by term, and vanishes at infinite separation.

## Problem 1. The sign of the T-operator

A single body $J$ has the operator $H_J=H_0+V_J$ and the T-operator $\mathsf T_J=V_J(1+GV_J)^{-1}$. At a given $\xi$, define two classes:

- class $s=+1$: $\varepsilon\ge\varepsilon_b$ and $\mu\le\mu_b$ throughout the body;
- class $s=-1$: $\varepsilon\le\varepsilon_b$ and $\mu\ge\mu_b$ throughout the body.

Show that $\mathsf T_J$ is symmetric, is confined to the body, and obeys $s\mathsf T_J\ge0$.

**Solution.** Integration by parts gives

$$\langle\mathbf E,H\mathbf E\rangle=\int\left[\mu^{-1}|\nabla\times\mathbf E|^2+\kappa^2\varepsilon|\mathbf E|^2\right]d^3r ,$$

so $H$, $H_0$ and $H_J$ are symmetric and positive. By subtraction,

$$\langle\mathbf E,V_J\mathbf E\rangle=\int_J\left[\left(\frac1\mu-\frac1{\mu_b}\right)|\nabla\times\mathbf E|^2+\kappa^2(\varepsilon-\varepsilon_b)|\mathbf E|^2\right]d^3r .$$

In either class both terms have the sign $s$ or vanish, hence $sV_J\ge0$.

From $H_J^{-1}=(1+GV_J)^{-1}G$ follow the two forms

$$\mathsf T_J=V_J-V_JH_J^{-1}V_J=H_0\left(G-H_J^{-1}\right)H_0 . \tag{2}$$

The first shows that $\mathsf T_J$ is symmetric and that its kernel vanishes unless both arguments lie in the body. Inversion reverses the order of positive operators, so $s(H_J-H_0)\ge0$ implies $s(G-H_J^{-1})\ge0$. The second form then gives $s\mathsf T_J\ge0$. We can therefore write

$$\mathsf T_J=sB_J^2 ,$$

with a symmetric operator $B_J\ge0$ confined to the body.

## Problem 2. The interaction free energy

Single out a body $A$ and treat all the others together as one body $R$. Suppose that all belong to the same class. Show that the part of $F$ that depends on the position of $A$ is

$$F_{\rm int}=k_BT\sum_{n\ge0}{}'f_n,\qquad f_n=\ln\det\left(1-XX^{\mathsf T}\right),\qquad X=B_AGB_R , \tag{3}$$

and that the singular values $\sigma_j$ of $X$ are smaller than 1.

**Solution.** The bodies do not overlap, so $H=H_0+V_A+V_R$ and

$$GH=(1+GV_A)(1+GV_R)-GV_AGV_R .$$

Taking out the first factor on the left and the second on the right gives

$$GH=(1+GV_A)\left(1-G\mathsf T_AG\mathsf T_R\right)(1+GV_R). \tag{4}$$

The determinants of the outer factors do not change when $A$ is translated, because the medium is homogeneous. In the middle factor insert $\mathsf T_J=sB_J^2$ and use $s^2=1$. The identity $\det(1-CD)=\det(1-DC)$ then yields (3).

Now replace both $V_J$ by $\lambda V_J$ with $0\le\lambda\le1$. This preserves the class. The full operator becomes $(1-\lambda)H_0+\lambda H$, which is positive, and the same holds for the single-body operators. By (4), $1-XX^{\mathsf T}$ is invertible for every $\lambda$, so no $\sigma_j$ equals 1. The singular values are continuous in $\lambda$ and vanish at $\lambda=0$. Hence $0\le\sigma_j<1$ at $\lambda=1$.

## Problem 3. The Laplacian

Translate $A$ by $\mathbf d$ at fixed orientation, and let $\nabla_d$ act on $\mathbf d$.

(a) Show that $\nabla_d^2X=q^2X$, where $q=\kappa\sqrt{\varepsilon_b\mu_b}$.

(b) Find the sign of $\nabla_d^2f_n$.

**Solution.** (a) For a wave vector $\mathbf k$, the operator $H_0$ is the matrix $(k^2+q^2-\mathbf k\mathbf k^{\mathsf T})/\mu_b$. Its inverse is $\mu_b(1+\mathbf k\mathbf k^{\mathsf T}/q^2)/(k^2+q^2)$. In real space,

$$G(\mathbf r)=\mu_b\left(1-\frac{\nabla\nabla}{q^2}\right)\frac{e^{-qr}}{4\pi r}.$$

For $r\ne0$ the function $e^{-qr}/r$ and all its derivatives satisfy $\nabla^2g=q^2g$, and so does each component of $G$.

In coordinates attached to the bodies, $B_A$ and $B_R$ are independent of $\mathbf d$. The displacement enters $X$ through $G(\mathbf r+\mathbf d-\mathbf r')$, with $\mathbf r$ in $A$ and $\mathbf r'$ in $R$. This argument is nonzero because the bodies do not touch, which proves (a).

(b) Introduce the symmetric operators

$$Y=\begin{pmatrix}0&X\\X^{\mathsf T}&0\end{pmatrix},\qquad M=1-Y .$$

The nonzero eigenvalues of $Y$ are the pairs $\pm\sigma_j$. Thus $M$ is positive by Problem 2, and $\det M=\prod_j(1-\sigma_j^2)$, so that $f_n=\ln\det M$. With $\partial_i=\partial/\partial d_i$,

$$\partial_i^2\ln\det M=\operatorname{tr}\left(M^{-1}\partial_i^2M\right)-\operatorname{tr}\left(M^{-1}\partial_iM\,M^{-1}\partial_iM\right).$$

Sum over $i$. By (a), $\nabla_d^2M=-q^2Y$, and

$$\operatorname{tr}\left(M^{-1}Y\right)=\sum_j\left(\frac{\sigma_j}{1-\sigma_j}-\frac{\sigma_j}{1+\sigma_j}\right)=\sum_j\frac{2\sigma_j^2}{1-\sigma_j^2}.$$

The second trace equals $\operatorname{tr}Z_i^2$, where $Z_i=M^{-1/2}(\partial_iY)M^{-1/2}$. Since $Z_i$ is real and symmetric, $\operatorname{tr}Z_i^2\ge0$. Therefore

$$\nabla_d^2f_n=-2q^2\sum_j\frac{\sigma_j^2}{1-\sigma_j^2}-\sum_{i=1}^3\operatorname{tr}Z_i^2\le0 . \tag{5}$$

The inequality carries over to the limit $\xi\to0^+$.

## Problem 4. The theorem

(a) Suppose that at each $\xi_n$ all bodies share one class. Show that $A$ has no stable equilibrium out of contact, even when a constant force such as its weight is added.

(b) Show with a one-mode model that the inequality in (5) can be reversed for opposite classes.

**Solution.** (a) The weights in (3) are positive, so (5) gives the theorem of Rahi, Kardar and Emig:

$$\boxed{\nabla_d^2F_{\rm int}\le0} \tag{6}$$

The common class may differ from one $n$ to another, since each term was treated separately.

A constant force adds a term linear in $\mathbf d$, so the total potential $U$ also obeys $\nabla_d^2U\le0$. Let $\bar U(\rho)$ be its mean over a sphere of radius $\rho$ around a given position, small enough to avoid contact. Gauss's theorem gives

$$\frac{d\bar U}{d\rho}=\frac1{4\pi\rho^2}\int_{\rm ball}\nabla_d^2U\,d^3d\le0 .$$

The mean therefore does not exceed the value at the centre. Stable equilibrium means a strict local minimum of $U$, which would require a larger value at every point of a small sphere. No such minimum exists.

Allowing $A$ to rotate does not change this, because a strict minimum in position and orientation together would be a strict minimum in position at fixed orientation.

(b) For opposite classes the product of the two signs is $-1$, and (3) is replaced by $f_n=\ln\det(1+XX^{\mathsf T})$. Take a single mode with $X=\sigma=\sigma_0e^{-qd_z}$, which satisfies the equation of Problem 3(a). Then

$$\nabla_d^2\ln(1+\sigma^2)=\frac{4q^2\sigma^2}{(1+\sigma^2)^2}>0 .$$

The premise of a common class cannot be dropped from the proof of (6).

## Problem 5. A metamaterial facing gold

A finite metamaterial body is built from metal and dielectric parts of arbitrary shape, such as layers, wires or split rings. It faces a flat gold half-space across a vacuum gap $a$, measured from its nearest point. As an assumed model, give the gold and the metal parts the Drude permittivity

$$\varepsilon_m(i\xi)=1+\frac{\omega_p^2}{\xi(\xi+\gamma)},\qquad\gamma>0 ,$$

give the dielectric a constant $\varepsilon_d>1$, and set $\mu=1$ in every constituent. Can any design levitate stably, or be repelled by the gold?

**Solution.** The medium has $\varepsilon_b=\mu_b=1$. At every point of both bodies, and for every $\xi>0$, we have $\varepsilon\ge1$ and $\mu=1$. Both bodies are in class $+1$ whatever the design, so (6) excludes stable levitation.

The half-space is invariant under lateral translations. At fixed orientation $F_{\rm int}$ is then a function of $a$, and (6) becomes $F_{\rm int}''(a)\le0$. Suppose that $F_{\rm int}'(a_0)<0$ at some gap $a_0$. Concavity would give

$$F_{\rm int}(a)\le F_{\rm int}(a_0)+F_{\rm int}'(a_0)(a-a_0)\to-\infty\qquad(a\to\infty),$$

which contradicts $F_{\rm int}\to0$. Hence the force in the direction of increasing gap satisfies

$$-F_{\rm int}'(a)\le0 .$$

No design is repelled, and the magnitude of the attraction does not increase with $a$.

The proof uses the local response of the constituents, so it includes the currents that circulate in rings. An effective permeability that predicts repulsion in this geometry therefore cannot represent a structure made of these constituents.

## Problem 6. A layered metamaterial in numbers

Let the metamaterial be a half-space of alternating layers parallel to the gold surface, with metal fraction $\phi$, in the limit of vanishing period. Use the assumed model parameters $\hbar\omega_p$ = 9 eV, $\hbar\gamma$ = 0.04 eV, $\varepsilon_d$ = 4 and $\phi$ = 0.2. The Lifshitz free energy per area is

$$\mathcal F=k_BT\sum_{n\ge0}{}'\sum_{p={\rm TE,TM}}\int_0^\infty\frac{k\,dk}{2\pi}\ln(1-u_p),\qquad u_p=r_p^{\rm gold}\,r_p^{\rm meta}\,e^{-2Ka},$$

where $k$ is the lateral wave number and $K=\sqrt{k^2+\kappa^2}$. The reflection amplitudes refer to the electric field for TE and to the magnetic field for TM.

(a) Verify the signs found in Problem 5.

(b) Evaluate $\mathcal F$, the pressure $P=-\mathcal F'$ and the curvature $\mathcal F''$ at $T$ = 300 K and $a$ = 2000 nm.

(c) A constant load balances $P$ at this gap. The movable body reflects as a half-space and has an assumed mass per area $m$ = 0.05 kg/m². Find the growth time of a small displacement, taking the motion as undamped and the pressure as that of equilibrium at the instantaneous gap.

**Solution.** (a) Continuity of the tangential electric field and of the normal displacement field across the layers gives the permittivities along and normal to them:

$$\varepsilon_\parallel=\phi\varepsilon_m+(1-\phi)\varepsilon_d,\qquad\frac1{\varepsilon_z}=\frac\phi{\varepsilon_m}+\frac{1-\phi}{\varepsilon_d}.$$

Both exceed 1. The Fresnel amplitudes of this uniaxial medium are

$$r_{\rm TE}=\frac{K-K_{\rm TE}}{K+K_{\rm TE}},\qquad r_{\rm TM}=\frac{\varepsilon_\parallel K-K_{\rm TM}}{\varepsilon_\parallel K+K_{\rm TM}},$$

with $K_{\rm TE}^2=k^2+\varepsilon_\parallel\kappa^2$ and $K_{\rm TM}^2=\varepsilon_\parallel(\kappa^2+k^2/\varepsilon_z)$. For the gold, set $\varepsilon_\parallel=\varepsilon_z=\varepsilon_m$.

For $\xi>0$ we have $K_{\rm TE}>K$, so $-1<r_{\rm TE}<0$. Also

$$\varepsilon_\parallel^2K^2-K_{\rm TM}^2=k^2\left(\varepsilon_\parallel^2-\frac{\varepsilon_\parallel}{\varepsilon_z}\right)+\kappa^2\left(\varepsilon_\parallel^2-\varepsilon_\parallel\right)>0 ,$$

so $0<r_{\rm TM}<1$. The two surfaces have equal signs in each polarisation, and thus $0<u_p<1$.

Differentiate with $\partial u_p/\partial a=-2Ku_p$, and then substitute $y=2Ka$, with lower limit $y_n=2a\xi_n/c$:

$$\mathcal F=\frac{k_BT}{8\pi a^2}\sum_{n,p}{}'\int_{y_n}^\infty y\ln(1-u_p)\,dy ,$$

$$P=-\frac{k_BT}{8\pi a^3}\sum_{n,p}{}'\int_{y_n}^\infty\frac{y^2u_p}{1-u_p}\,dy ,$$

$$\mathcal F''=-\frac{k_BT}{8\pi a^4}\sum_{n,p}{}'\int_{y_n}^\infty\frac{y^3u_p}{(1-u_p)^2}\,dy .$$

Both $P$ and $\mathcal F''$ are strictly negative, in agreement with Problem 5.

(b) As $\xi\to0^+$, on both surfaces $\varepsilon_\parallel\kappa^2\to0$ and $\varepsilon_\parallel\varepsilon_z\to\infty$. Hence $r_{\rm TE}\to0$ and $r_{\rm TM}\to1$. The terms $n=0$ are

$$\mathcal F_0=-\frac{\zeta(3)k_BT}{16\pi a^2},\qquad P_0=-\frac{\zeta(3)k_BT}{8\pi a^3},\qquad\mathcal F_0''=-\frac{3\zeta(3)k_BT}{8\pi a^4},$$

where $\zeta$ is the Riemann zeta function. The other terms have $y_n=ny_1$ with $y_1$ = 3.29. Numerical integration through $n=8$ gives the following values for the model.

| Terms | $\mathcal F$ (J/m²) | $P$ (Pa) | $\mathcal F''$ (Pa/m) |
|---|---|---|---|
| $n=0$ | −2.48 × 10⁻¹¹ | −2.48 × 10⁻⁵ | −37.1 |
| $n=1$ to $8$ | −1.22 × 10⁻¹¹ | −2.88 × 10⁻⁵ | −74.5 |
| Sum | −3.70 × 10⁻¹¹ | −5.36 × 10⁻⁵ | −112 |

The term $n=9$ would change $\mathcal F''$ by a fraction 3 × 10⁻¹⁰.

(c) The load must pull the body away from the gold with 5.36 × 10⁻⁵ Pa. A small displacement $\delta$ from the balanced position obeys

$$m\ddot\delta=-\mathcal F''\delta=|\mathcal F''|\,\delta .$$

It has a growing solution $\delta\propto e^{t/\tau}$, with $\tau=\sqrt{m/|\mathcal F''|}$ = 0.0212 s. The model metamaterial can be balanced in front of the gold, but the balance is unstable: a displacement towards the gold strengthens the attraction, and a displacement away from it lets the load prevail.